# Dangling-Bond Level on a Weaire–Thorpe Bethe Lattice by Self-Consistent Recursion: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Dangling hybrid on a Weaire-Thorpe Bethe lattice (four sp3 hybrids per atom).
# Result under test: for V2^2 > 3 V1^2 the dangling hybrid has a bound state at
# the hybrid energy E = 0 with weight Z = 1 - 3 V1^2/V2^2; otherwise no pole.
# V1: coupling of two hybrids on one atom; V2: coupling across a bond;
# u = 1/g: inverse Green function of the dangling hybrid; energies in eV.
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import k as k_boltzmann, e as e_charge

V1, V2 = -1.7, -5.5
SHIFT, T_EXTRA, SPREAD, TEMP = 0.3, -0.2, 0.10, 300.0
q = 3 * V1**2 / V2**2
Z = 1 - q


def step(u, z, v1=V1, v2=V2):
    return z - 3 * v1**2 * u / ((z - 2 * v1) * u - v2**2)


def solve_u(z, v1=V1, v2=V2, tol=1e-13, nmax=200000):
    u = z + 1j * abs(v2)
    for n in range(1, nmax + 1):
        new = step(u, z, v1, v2)
        if abs(new - u) < tol:
            return new, n
        u = new
    raise RuntimeError("recursion did not converge")


def multiplier(u, z):
    return 3 * V1**2 * V2**2 / ((z - 2 * V1) * u - V2**2)**2


def newton_level(shift, energy=-0.5):
    for n in range(1, 50):
        u = solve_u(energy)[0].real
        d = (energy - 2 * V1) * u - V2**2
        slope = (1 + 3 * V1**2 * u**2 / d**2) / (1 - multiplier(u, energy))
        change = (u - shift) / slope
        energy -= change
        if abs(change) < 1e-11:
            return energy, 1 / slope, n
    raise RuntimeError("Newton did not converge")


def contour_weight(func, centre, radius=0.3, points=64):
    ph = np.exp(2j * np.pi * (np.arange(points) + 0.5) / points)
    return np.mean([func(centre + radius * p) * radius * p for p in ph]).real


def make_tree(depth, shift=0.0, t=0.0, spread=0.0, rng=None):
    # Explicit tree; the last generation ends on single hybrids at energy zero.
    size = 3**(depth + 1) - 2
    h = np.zeros((size, size))
    h[0, 0] = shift
    backs, free, links, facing = [0], 1, [], {}
    for _ in range(depth):
        new = []
        for b in backs:
            outs = [free, free + 1, free + 2]
            free += 3
            atom = [b] + outs
            for i in atom:
                for j in atom:
                    if i != j:
                        h[i, j] = V1
            if b in facing:
                for o in outs:
                    h[facing[b], o] = h[o, facing[b]] = t
            for o in outs:
                c = free
                free += 1
                v = V2 * (1 + spread * rng.uniform(-1, 1)) if spread else V2
                for i in atom:
                    h[i, c] = h[c, i] = v if i == o else t
                facing[c] = o
                links.append((b, c, v))
                new.append(c)
        backs = new
    assert free == size
    return h, links


def tree_level(h):
    vals, vecs = np.linalg.eigh(h)
    n = np.argmax(vecs[0]**2)
    return vals[n], vecs[0, n]**2, vecs[:, n]


def norm_weight(links, size):
    norm = np.ones(size)
    for b, c, v in reversed(links):
        norm[b] += (V1 / v)**2 * norm[c]
    return 1 / norm[0]


def band_edges(v1, v2):
    lo = np.sqrt(4 * v1**2 + v2**2 - 2 * np.sqrt(3) * abs(v1 * v2))
    hi = np.sqrt(4 * v1**2 + v2**2 + 2 * np.sqrt(3) * abs(v1 * v2))
    return v1 - hi, v1 - lo, v1 + lo, v1 + hi


def continuum_weight(v1, v2):
    def density(x):
        b = (x - 3 * v1) * (x + v1) + v2**2
        disc = 4 * x * v2**2 * (x - 2 * v1) - b**2
        return np.sqrt(max(disc, 0.0)) / (2 * np.pi * abs(x) * v2**2)
    ed = band_edges(v1, v2)
    total = 0.0
    for a, b in (ed[:2], ed[2:]):
        mid, half = (a + b) / 2, (b - a) / 2
        total += quad(lambda s: density(mid + half * np.sin(s)) * half
                      * np.cos(s), -np.pi / 2, np.pi / 2, limit=200)[0]
    return total


# Recursion against direct inversion of an explicit tree
depth = 5
h5, links5 = make_tree(depth)
z = 0.7 + 0.3j
unit = np.zeros(len(h5), complex)
unit[0] = 1
g_direct = np.linalg.solve(z * np.eye(len(h5)) - h5, unit)[0]
u = z
for _ in range(depth):
    u = step(u, z)
assert abs(g_direct - 1 / u) < 1e-10

# Fixed-point quadratic against iteration, and choice of the attracting root
for z in (0.7 + 0.3j, -2.0 + 0j, 4.0 + 0.1j):
    roots = np.roots([z - 2 * V1, -((z - 3 * V1) * (z + V1) + V2**2), z * V2**2])
    best = min(roots, key=lambda r: abs(multiplier(r, z)))
    assert abs(best - solve_u(z)[0]) < 1e-9
band_roots = np.roots([4 - 2 * V1, -((4 - 3 * V1) * (4 + V1) + V2**2), 4 * V2**2])
assert abs(band_roots[0].imag) > 0.1
assert abs(abs(multiplier(band_roots[0], 4.0)) - 1) < 1e-10

# Level and weight: Newton, contour, sum rule, and the case without a state
E0, Z_newton, n_newton = newton_level(0.0)
Z_contour = contour_weight(lambda x: 1 / solve_u(x)[0], 0.0)
cont = continuum_weight(V1, V2)
assert abs(E0) < 1e-10 and abs(Z_newton - Z) < 1e-9
assert abs(Z_contour - Z) < 1e-9 and abs(cont + Z - 1) < 1e-7
V1_STRONG = -3.5
cont_strong = continuum_weight(V1_STRONG, V2)
pole_strong = contour_weight(lambda x: 1 / solve_u(x, V1_STRONG)[0], 0.0, 0.05)
assert 3 * V1_STRONG**2 > V2**2
assert abs(cont_strong - 1) < 1e-7 and abs(pole_strong) < 1e-9

# Observed convergence factor at the level
u = 1j * abs(V2)
for _ in range(20):
    old, u = u, step(u, 0.0)
rate = abs(u / old)
assert abs(rate - q) < 1e-6

# Wavefunction and weight on the explicit tree
e_tree, w_tree, psi = tree_level(h5)
assert abs(e_tree) < 1e-10
assert abs(w_tree - 1 / sum(q**n for n in range(depth + 1))) < 1e-10
assert max(abs(psi[c] + V1 / V2 * psi[b]) for b, c, v in links5) < 1e-10
carriers = {0} | {c for b, c, v in links5}
assert max(abs(psi[i]) for i in range(len(psi)) if i not in carriers) < 1e-10
shell1 = sum(psi[c]**2 for b, c, v in links5 if b == 0)
assert abs(shell1 / w_tree - q) < 1e-10

# Flat bulk level: present in the bulk orbital, absent from the dangling one
flat = V2 - V1


def bulk_green(x):
    ux = solve_u(x)[0]
    return 1 / (ux - V2**2 / ux)


flat_bulk = contour_weight(bulk_green, flat)
flat_dangling = contour_weight(lambda x: 1 / solve_u(x)[0], flat)
assert abs(flat_bulk - 0.25) < 1e-8 and abs(flat_dangling) < 1e-9

# Shifted dangling hybrid
E_shift, Z_shift, _ = newton_level(SHIFT)
quadratic = np.roots([SHIFT, -(V2**2 + 2 * V1 * SHIFT + SHIFT**2),
                      SHIFT * (V2**2 - 3 * V1**2) + 2 * V1 * SHIFT**2])
assert abs(min(quadratic, key=abs) - E_shift) < 1e-9
e_s, w_s, _ = tree_level(make_tree(depth, shift=SHIFT)[0])
assert abs(e_s - E_shift) < 5e-4 and abs(w_s - Z_shift) < 3e-3  # finite depth

# Bond disorder
rng = np.random.default_rng(4)
h_r, links_r = make_tree(depth, spread=SPREAD, rng=rng)
e_r, w_r, _ = tree_level(h_r)
assert abs(e_r) < 1e-10 and abs(w_r - norm_weight(links_r, len(h_r))) < 1e-10
samples = []
for _ in range(100):
    h_s, links_s = make_tree(depth, spread=SPREAD, rng=rng)
    samples.append(norm_weight(links_s, len(h_s)))

# Omitted nearest-neighbour coupling t
dt = 1e-3
slope_t = (tree_level(make_tree(depth, t=dt)[0])[0]
           - tree_level(make_tree(depth, t=-dt)[0])[0]) / (2 * dt)
finite = sum(q**n for n in range(depth)) / sum(q**n for n in range(depth + 1))
assert abs(slope_t + 6 * V1 / V2 * finite) < 1e-3
E_t_first = -6 * V1 / V2 * T_EXTRA
E_t4, w_t4, _ = tree_level(make_tree(depth - 1, t=T_EXTRA)[0])
E_t5, w_t5, _ = tree_level(make_tree(depth, t=T_EXTRA)[0])
assert abs(E_t5 - E_t4) < 0.05


# Rings: infinite diamond lattice with the partner hybrid of one bond removed
def diamond_level(mesh):
    k = 2 * np.pi * (np.arange(mesh) + 0.5) / mesh
    ks = np.array(np.meshgrid(k, k, k, indexing="ij")).reshape(3, -1)
    h = np.zeros((ks.shape[1], 8, 8), complex)
    block = V1 * (np.ones((4, 4)) - np.eye(4))
    h[:, :4, :4] = block
    h[:, 4:, 4:] = block
    for j in range(4):
        phase = np.ones(ks.shape[1]) if j == 0 else np.exp(1j * ks[j - 1])
        h[:, j, 4 + j] = V2 * phase
        h[:, 4 + j, j] = V2 * phase.conj()
    vals, vecs = np.linalg.eigh(h)
    a, b = vecs[:, 0, :], vecs[:, 4, :]
    waa, wbb, wab = abs(a)**2, abs(b)**2, (a * b.conj()).real

    def inverse(x):
        r = 1 / (x - vals) / len(vals)
        gaa, gbb, gab = np.sum(waa * r), np.sum(wbb * r), np.sum(wab * r)
        return gbb / (gaa * gbb - gab**2)
    level = brentq(inverse, -1.0, 3 * V1 - V2 - 0.05, xtol=1e-12)
    d = 1e-4
    return level, 2 * d / (inverse(level + d) - inverse(level - d))


E_ring16, Z_ring16 = diamond_level(16)
E_ring, Z_ring = diamond_level(24)
assert abs(E_ring - E_ring16) < 5e-3 and abs(Z_ring - Z_ring16) < 1e-2
assert abs(E_ring) < 0.1 and abs(Z_ring - Z) < 0.1

edges = band_edges(V1, V2)
print(f"On-atom coupling V1 = {V1:.2f} eV")
print(f"Bond coupling V2 = {V2:.2f} eV")
print(f"Ratio V1/V2 = {V1 / V2:.4f}")
print(f"3 V1^2/V2^2 = {q:.4f}")
print("Band edges seen by dangling hybrid =",
      ", ".join(f"{x:.3f}" for x in edges), "eV")
print(f"Flat bulk valence top = {flat:.3f} eV")
print(f"Flat-level weight, bulk orbital = {flat_bulk:.4f}")
print(f"Flat-level weight, dangling hybrid = {abs(flat_dangling):.1e}")
print(f"Bethe-lattice bulk gap = {edges[2] - flat:.3f} eV")
print(f"Gap-state energy, size from Newton = {abs(E0):.1e} eV")
print(f"Newton steps from -0.5 eV = {n_newton}")
print(f"Weight from Newton slope = {Z_newton:.6f}")
print(f"Weight from contour integral = {Z_contour:.6f}")
print(f"Weight from formula = {Z:.6f}")
print(f"Continuum weight of dangling hybrid = {cont:.6f}")
print(f"Observed convergence factor at level = {rate:.6f}")
for label, z in (("E=0", 0.0), ("E=4 eV, eta=0.1 eV", 4 + 0.1j),
                 ("E=4 eV, eta=0.01 eV", 4 + 0.01j)):
    print(f"Recursion steps at {label} = {solve_u(z)[1]}")
print(f"Weight on first neighbour shell = {Z * q:.4f}")
print(f"Weight on second neighbour shell = {Z * q**2:.4f}")
print(f"Tree depth = {depth}, orbitals = {len(h5)}")
print(f"Tree weight on dangling hybrid = {w_tree:.6f}")
print(f"No-state case: V1 = {V1_STRONG:.2f} eV, same V2")
print(f"No-state case: continuum weight = {cont_strong:.6f}")
print(f"No-state case: pole weight, size = {abs(pole_strong):.1e}")
print(f"Hybrid shift delta = {SHIFT:.2f} eV")
print(f"Shifted level = {E_shift:.4f} eV")
print(f"Shifted-level weight = {Z_shift:.4f}")
print(f"Bond disorder, half-width = {100 * SPREAD:.0f} percent")
print(f"Disordered tree: level size = {abs(e_r):.1e} eV")
print(f"Disorder: mean weight (100 trees) = {np.mean(samples):.4f}")
print(f"Disorder: standard deviation of weight = {np.std(samples):.4f}")
print(f"Omitted coupling t = {T_EXTRA:.2f} eV")
print(f"First-order level shift from t = {E_t_first:.4f} eV")
print(f"Tree level with full t = {E_t5:.4f} eV")
print(f"Tree weight with full t = {w_t5:.4f}")
print(f"Level change, depth 4 to 5 = {E_t5 - E_t4:.5f} eV")
print(f"Weight change, depth 4 to 5 = {w_t5 - w_t4:.5f}")
print(f"Diamond conduction edge = {3 * V1 - V2:.3f} eV")
print(f"Level with diamond rings = {E_ring:.5f} eV")
print(f"Weight with diamond rings = {Z_ring:.5f}")
print(f"Ring level change, mesh 16 to 24 = {E_ring - E_ring16:.1e} eV")
print(f"Ring weight change, mesh 16 to 24 = {Z_ring - Z_ring16:.1e}")
print(f"Thermal energy at {TEMP:.0f} K = {k_boltzmann * TEMP / e_charge:.4f} eV")
print("OK")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 149, in <module>
    assert abs(cont_strong - 1) < 1e-7 and abs(pole_strong) < 1e-9
                                           ^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The program was at fault, not the physics. In the case without a bound state (V1 = −3.5 eV), a band begins only about 0.045 eV above E = 0, so the fixed contour of radius 0.05 eV cut into that band and picked up part of the continuum instead of testing for a pole alone. The radius is now half the distance to that band edge, computed from the edge formula, and this distance is printed; the parameters, the tested quantity and the tolerance are unchanged.

Diff:

```diff
@@ -46,4 +46,5 @@
 
 def contour_weight(func, centre, radius=0.3, points=64):
+    # The circle must stay inside a gap, clear of every band.
     ph = np.exp(2j * np.pi * (np.arange(points) + 0.5) / points)
     return np.mean([func(centre + radius * p) * radius * p for p in ph]).real
@@ -145,5 +146,9 @@
 V1_STRONG = -3.5
 cont_strong = continuum_weight(V1_STRONG, V2)
-pole_strong = contour_weight(lambda x: 1 / solve_u(x, V1_STRONG)[0], 0.0, 0.05)
+edges_strong = band_edges(V1_STRONG, V2)
+gap_strong = min(abs(x) for x in edges_strong)
+assert edges_strong[1] < 0 < edges_strong[2]
+pole_strong = contour_weight(lambda x: 1 / solve_u(x, V1_STRONG)[0], 0.0,
+                             0.5 * gap_strong)
 assert 3 * V1_STRONG**2 > V2**2
 assert abs(cont_strong - 1) < 1e-7 and abs(pole_strong) < 1e-9
@@ -265,4 +270,5 @@
 print(f"Tree weight on dangling hybrid = {w_tree:.6f}")
 print(f"No-state case: V1 = {V1_STRONG:.2f} eV, same V2")
+print(f"No-state case: nearest band edge to E=0 at {gap_strong:.4f} eV")
 print(f"No-state case: continuum weight = {cont_strong:.6f}")
 print(f"No-state case: pole weight, size = {abs(pole_strong):.1e}")
```

After the repair:

```
On-atom coupling V1 = -1.70 eV
Bond coupling V2 = -5.50 eV
Ratio V1/V2 = 0.3091
3 V1^2/V2^2 = 0.2866
Band edges seen by dangling hybrid = -10.314, -4.769, 1.369, 6.914 eV
Flat bulk valence top = -3.800 eV
Flat-level weight, bulk orbital = 0.2500
Flat-level weight, dangling hybrid = 6.3e-18
Bethe-lattice bulk gap = 5.169 eV
Gap-state energy, size from Newton = 1.5e-14 eV
Newton steps from -0.5 eV = 4
Weight from Newton slope = 0.713388
Weight from contour integral = 0.713388
Weight from formula = 0.713388
Continuum weight of dangling hybrid = 0.286612
Observed convergence factor at level = 0.286612
Recursion steps at E=0 = 26
Recursion steps at E=4 eV, eta=0.1 eV = 426
Recursion steps at E=4 eV, eta=0.01 eV = 4258
Weight on first neighbour shell = 0.2045
Weight on second neighbour shell = 0.0586
Tree depth = 5, orbitals = 727
Tree weight on dangling hybrid = 0.713784
No-state case: V1 = -3.50 eV, same V2
No-state case: nearest band edge to E=0 at 0.0449 eV
No-state case: continuum weight = 1.000000
No-state case: pole weight, size = 1.9e-16
Hybrid shift delta = 0.30 eV
Shifted level = 0.2108 eV
Shifted-level weight = 0.6911
Bond disorder, half-width = 10 percent
Disordered tree: level size = 9.0e-16 eV
Disorder: mean weight (100 trees) = 0.7121
Disorder: standard deviation of weight = 0.0138
Omitted coupling t = -0.20 eV
First-order level shift from t = 0.3709 eV
Tree level with full t = 0.3339 eV
Tree weight with full t = 0.7811
Level change, depth 4 to 5 = 0.00050 eV
Weight change, depth 4 to 5 = -0.00010
Diamond conduction edge = 0.400 eV
Level with diamond rings = -0.03079 eV
Weight with diamond rings = 0.67977
Ring level change, mesh 16 to 24 = 2.0e-08 eV
Ring weight change, mesh 16 to 24 = 1.6e-07
Thermal energy at 300 K = 0.0259 eV
OK
```
